# Particle-in-cell ion energies in pulsed plasma doping with Boltzmann electrons

## Definitions and conventions

A wafer occupies the plane $x=0$ and plasma fills $x>0$. Ions have charge $+e$, mass $M$, no initial velocity and initial density $n_0$. The potential $\phi(x,t)$ is zero in the undisturbed bulk and $-V(t)$ at the wafer. The electron temperature $T_e$ is given in volts, and electrons follow
$$n_e=n_0e^{\phi/T_e}.$$
This assumes that electrons reach equilibrium faster than the voltage changes. Velocity is positive away from the wafer. An impact energy $W$ in eV has the same numerical value as $K=Mv^2/(2e)$ in volts, and $K$ is used in the algebra. The scales are
$$\omega=\sqrt{\frac{e^2n_0}{\epsilon_0M}},\quad \lambda_D=\sqrt{\frac{\epsilon_0T_e}{en_0}},\quad c_s=\sqrt{\frac{eT_e}{M}},$$
$$s_0=\sqrt{\frac{2\epsilon_0V_0}{en_0}},\qquad v_0=\sqrt{\frac{2eV_0}{M}}=\omega s_0.$$

The model is planar and has one ion species. It omits gas collisions, ionization and secondary electrons.

The example represents BF$_3$ plasma doping by BF$_2^+$ ions of 49 u, with $n_0=5\times10^{10}$ cm$^{-3}$, $T_e=3$ eV and $V_0=1$ kV. The voltage rises linearly for 0.1 µs, stays flat for 2 µs and falls for 0.1 µs; ions are counted for another 0.3 µs. Before and after the pulse the wafer is at an estimated floating potential, $-(T_e/2)\ln[M/(2\pi m_e)]=-14.3$ V. This estimate takes the ion flux as $n_0c_s$; the smaller flux into a resting sheath, derived below, would give about $-17$ V, a small change beside $V_0$. Then $s_0=1.487$ mm, $v_0=6.275\times10^4$ m/s and $1/\omega=s_0/v_0=23.7$ ns.

## The static answer and its failure

The simplest prediction gives every ion the energy $eV_0$. It fails at once, because ions already inside the sheath start part of the way down the potential. A better attempt freezes the potential that exists just after a sudden voltage step, before the ions move. This is the matrix sheath.

With $n_i=n_0$, Poisson's equation is
$$\phi''=-\frac{en_0}{\epsilon_0}\left(1-e^{\phi/T_e}\right).$$
Multiply by $\phi'$ and integrate from the bulk, where $\phi=\phi'=0$, to the wafer:
$$\frac{\phi'(0)^2}{2}=\frac{en_0}{\epsilon_0}\left[V_0-T_e(1-e^{-V_0/T_e})\right].$$
Gauss's law gives the net positive charge per area as $\epsilon_0\phi'(0)$. Writing it as $en_0s$ defines an equivalent depleted thickness,
$$s=s_0\sqrt{1-\frac{T_e}{V_0}(1-e^{-V_0/T_e})}.$$
For $V_0\gg T_e$ the relative correction is $-T_e/(2V_0)$, here $-0.15\%$.

Where electrons are absent, $\phi'=(en_0/\epsilon_0)(s-x)$. Integrating from the wafer and using $en_0s^2/(2\epsilon_0)=V_0-T_e$, with the small exponential dropped,
$$\phi(x)+V_0=(V_0-T_e)\left[1-\left(1-\frac xs\right)^2\right].$$
In this frozen potential an ion from $x_0$ arrives with $K=\phi(x_0)+V_0$. The number per area starting below $x_0$ is $n_0x_0$, and $x_0=s[1-\sqrt{1-K/(V_0-T_e)}]$, so
$$\frac{dN}{dK}=\frac{n_0s}{2(V_0-T_e)}\left(1-\frac K{V_0-T_e}\right)^{-1/2}.$$
The mean over uniformly distributed starting points is $(V_0-T_e)(1-1/3)=665$ V.

The frozen sheath contains $n_0s=7.4\times10^9$ ions/cm$^2$. The self-consistent pulse delivers $3.09\times10^{10}$ ions/cm$^2$, about four times as many. Most of the dose therefore comes from plasma that the frozen calculation leaves outside the sheath. The potential must move with the ions.

## Energy in a moving potential

Along an ion's path,
$$\frac{dK}{dt}=-v\frac{\partial\phi}{\partial x},\qquad
\frac{d\phi}{dt}=\frac{\partial\phi}{\partial t}+v\frac{\partial\phi}{\partial x}.$$
Eliminating $v\,\partial\phi/\partial x$ gives $dK/dt=-d\phi/dt+\partial\phi/\partial t$. Integration from rest at $x_0$ to impact at $t_h$ yields
$$K=\phi(x_0,0)+V(t_h)+\int_0^{t_h}\left.\frac{\partial\phi}{\partial t}\right|_{x(t)}dt.$$
In a static potential the integral vanishes. While a sheath expands at fixed voltage, the potential at a fixed interior point becomes more negative, so the integral is negative and the ion arrives with less than the full drop.

This identity checks a particle code ion by ion. The left side comes from the computed impact speed, the right side from the sequence of potentials. In the pulse the two differ by 0.05 eV rms.

## Solving for the electrons

Fixing an electron edge in advance would impose the sheath motion that is to be predicted. The Boltzmann relation lets the edge move, but makes Poisson's equation nonlinear. On a grid of spacing $h$, with $\kappa=eh^2/\epsilon_0$, the equations at interior nodes are
$$G_i=-\phi_{i-1}+2\phi_i-\phi_{i+1}+\kappa(n_0e^{\phi_i/T_e}-n_i)=0.$$
The wafer and bulk values are prescribed. A Newton step solves $J\delta=-G$, where $J$ is tridiagonal with off-diagonals $-1$ and diagonal $2+d_i$, $d_i=\kappa n_0e^{\phi_i/T_e}/T_e>0$.

This Jacobian preserves sign: if $Jz\ge0$, then $z\ge0$. Suppose instead that the smallest component $z_i$ is negative. Its neighbours, counting boundary values as zero, are no smaller, so
$$(Jz)_i=(2+d_i)z_i-z_{i-1}-z_{i+1}\le d_iz_i<0,$$
a contradiction. The exponential is convex, so $G$ lies above its tangent:
$$G(\phi+\delta)\ge G(\phi)+J\delta=0.$$
After one step $G\ge0$. The next correction obeys $J\delta=-G\le0$, hence $\delta\le0$. Convexity also gives $0=G(\phi_*)\ge G(\phi)+J(\phi_*-\phi)$ for the solution $\phi_*$, hence $\phi_*\le\phi$. The iterates then fall monotonically and are bounded below by the solution, without damping.

This argument is for exact arithmetic, and a poor start can still overflow. If the starting potential removes nearly all electrons, the first step gives almost the potential of bare ions. For a domain of length $L$, its maximum is about $en_0L^2/(8\epsilon_0)=V_0L^2/(4s_0^2)$. With $L=12$ mm this is 16 kV, and $e^{\phi/T_e}$ exceeds double precision. The first solution therefore starts from $\phi=0$ inside the domain, and later ones from the previous time step. For the matrix sheath, 13 iterations from zero give a thickness of 1.48456 mm, equal to the first integral to the printed digits.

## Moving and collecting ions

One time step $\Delta t$ consists of these operations:

1. Take $-\partial\phi/\partial x$ by central differences at the nodes, with a second-order one-sided difference at the wafer, and interpolate it linearly to the ions.
2. Advance velocities, then positions: $v_{n+1/2}=v_{n-1/2}+a_n\Delta t$ and $x_{n+1}=x_n+v_{n+1/2}\Delta t$.
3. Record and remove ions that cross $x=0$.
4. Deposit the remaining ions on their two nearest nodes with linear weights, and solve for the new potential at the new wafer voltage.
5. Add the potential change to each ion's path integral, averaged over its old and new positions.

Ions at rest at $t=0$ need a velocity at $\Delta t/2$, so the first velocity change is half a normal one. The last step also needs care, because $v_{n+1/2}$ is generally not the speed at impact. If the ion crosses after a fraction $f=x_n/(x_n-x_{n+1})$ of the step, then
$$v_h=v_{n+1/2}+a_n\left(f-\tfrac12\right)\Delta t.$$
The correction is up to half a step of acceleration, with an energy of order $|\phi'|\,v\Delta t/2$. For $\Delta t=0.5$ ns, the peak wafer field of 812 V/mm and the speed $v_0$ give $812\times0.0157\approx13$ eV. This is a scale, since the peak field and full speed need not coincide. Because $f$ varies between 0 and 1 from ion to ion, the errors largely cancel in a mean energy, but without the correction they would blur the spectrum.

The frozen sheath tests operations 1 to 3, the motion and collection of ions. With $y=s-x$, the force law is $y''=\omega^2y$, so $y=y_0\cosh\omega t$ and impact at $y=s$ occurs at
$$t_h=\frac1\omega\operatorname{arccosh}\frac1{1-x_0/s}.$$
The largest energy error is 0.29 eV against the starting potential and 0.28 eV against the parabola. The largest time error is 0.025 ns for ions starting within the inner 80% of the sheath; farther out, residual electrons affect the parabolic field more.

## A check without a grid

A frozen potential cannot test the feedback between ions and field. For that, consider a sudden step to constant $V_0$ in the limit $T_e\to0$. Let $s(t)$ now be the moving electron edge, and label each ion by its starting point $x_0$. If ions do not overtake, the charge between an ion and the edge is $en_0(s-x_0)$, wherever those ions have moved. Gauss's law gives
$$\phi'=\frac{en_0}{\epsilon_0}(s-x_0),\qquad \ddot x=-\omega^2[s(t)-x_0].$$

The voltage fixes $s(t)$. Let $a(t)$ label the ion just reaching the wafer. Integrating by parts,
$$\frac{\epsilon_0V_0}{en_0}=\int_{x_0=a}^{x_0=s}(s-x_0)\,dx
=\Big[(s-x_0)x\Big]_a^s+\int_a^s x\,dx_0.$$
The bracket vanishes at $a$ because $x=0$, and at $s$ because $s-x_0=0$. Hence
$$\int_a^s x(x_0,t)\,dx_0=\frac{s_0^2}{2}.$$
Summing sheet positions until this value is reached locates the edge without a Poisson solver.

The early limit can be worked by hand. To order $\tau^2=(\omega t)^2$, $x=x_0-\frac12\tau^2(s_0-x_0)$ and $a=\frac12\tau^2s_0$. The lower limit contributes only at order $\tau^4$, so
$$\frac{s^2}{2}-\frac{\tau^2s_0^2}{4}=\frac{s_0^2}{2},\qquad s=s_0\left(1+\frac{\tau^2}{4}\right).$$
The wafer field is proportional to $s-a=s_0(1-\tau^2/4)$. It falls although the sheath widens, because ions are being collected.

At $\omega t=4$, or 94.8 ns, the particle code has collected $8.20\times10^9$ cm$^{-2}$ and the sheets $8.17\times10^9$ cm$^{-2}$. Their mean energies are 587.3 and 586.8 eV. The cold-electron limit thus suffices at this early time. It becomes less accurate later, when the edge slows below $c_s$ and the plasma ahead starts to move: by the end of the flat top of the full pulse, its collected dose is about 7% too low.

## The late sheath and its supply

A simple estimate of the late ion flux is $n_0c_s$. It assumes that the density at the edge remains $n_0$, but the plasma must be accelerated before it enters, and this lowers its density.

In quasi-neutral plasma $\phi=T_e\ln(n/n_0)$, and the fluid equations are
$$\partial_t\ln n+u\,\partial_x\ln n+\partial_xu=0,$$
$$\partial_tu+u\,\partial_xu=-c_s^2\,\partial_x\ln n.$$
Substituting $u=c_s\ln(n/n_0)$ turns both into $[\partial_t+(u+c_s)\partial_x]\ln n=0$, a rarefaction travelling into the bulk. Let the edge recede at $u_s<c_s$. Ions enter at the Bohm speed relative to it, so $u_s-u=c_s$, and
$$n_s=n_0e^{u_s/c_s-1},\qquad F=n_sc_s=n_0c_se^{u_s/c_s-1}.$$
An edge faster than $c_s$ outruns the wave and sweeps up ions at rest, with $F=n_0u_s$. The two laws join at $u_s=c_s$. For a stationary edge the flux is $0.368\,n_0c_s$.

The flux must also agree with the sheath's space charge. Let $\eta$ be the potential drop from the edge divided by $T_e$, and $\lambda_s$ the Debye length at density $n_s$. Ion energy conservation and continuity give $n_i=n_s(1+2\eta)^{-1/2}$. Multiplying Poisson's equation by $\eta'$ and integrating from a field-free edge,
$$\frac{\lambda_s^2\eta'^2}{2}=\sqrt{1+2\eta}-2+e^{-\eta}.$$
For large $\eta$, drop the exponential and replace the root by $y=\sqrt{2\eta}$. Since $d\eta=y\,dy$,
$$\frac{s}{\lambda_s}=\int_2^Y\frac{y\,dy}{\sqrt{2(y-2)}}
=\frac{\sqrt2}{3}\sqrt{Y-2}\,(Y+4)\equiv g,$$
where $Y=\sqrt{2V_0/T_e}$. The integral follows from $y=p+2$. Here $Y=25.8$ and $g=68.6$, against 61.8 for the Child term $\sqrt2\,Y^{3/2}/3$. This $g$ carries a choice of edge. With the exponential kept, the right side behaves as $\eta^3/3$ near $\eta=0$ and the thickness measured from a strictly field-free edge diverges; the full integral gives 68.5 when started at $\eta=1$ and 75 when started at $\eta=0.1$.

Because $\lambda_s^2=\lambda_D^2n_0/n_s$, the relative flux is
$$r\equiv\frac F{n_0c_s}=\left(\frac{g\lambda_D}{s}\right)^2,\qquad
\frac{ds}{dt}=\begin{cases}c_sr,&r>1\\c_s(1+\ln r),&r\le1.\end{cases}$$
For $r>1$ the ions enter faster than $c_s$, so the Bohm-entry formula for $r$ is only approximate there. It is kept because its leading Child term, proportional to $V_0^{3/2}/s^2$, gives the flux without reference to the entry density or speed.

Setting $ds/dt=0$ gives $r=e^{-1}$ and a resting thickness $e^{1/2}g\lambda_D=6.5$ mm. At the end of the flat top the particle sheath, marked by $\phi=-5T_e$, is 5.29 mm thick and still growing. The two numbers use different edges: measured to $\phi=-5T_e$ the resting thickness is about 6.2 mm, and the edge equation integrated as described next gives 5.8 mm at the end of the flat top.

The equation is started with $s=s_0$ at the end of the rise, and arrivals are delayed by the Child transit time $3s/v_0$, derived below. For the last 0.5 µs of the flat top it predicts $6.49\times10^{15}$ cm$^{-2}$ s$^{-1}$; the particle code gives $6.48\times10^{15}$. Such close agreement exceeds what the quasi-static approximations justify. The fixed-density estimate $n_0c_s=1.215\times10^{16}$ cm$^{-2}$ s$^{-1}$ is too high by a factor of 1.9.

## The missing energy on the flat top

The same edge motion fixes the leading energy loss. Take the Child profile $\phi=-V_0z^{4/3}$ with $z=1-x/s$. At fixed $x$, $\partial z/\partial t=(1-z)u_s/s$, so
$$\frac{\partial\phi}{\partial t}=-\frac43V_0z^{1/3}(1-z)\frac{u_s}{s}.$$
To leading order in $u_s/v_0$, the ion moves as in a static sheath: $dz/dt=v_0z^{2/3}/s$. Starting from $z=0$, this gives $z=\theta^3$, where $\theta=t/T$ and $T=3s/v_0$. The loss is
$$\frac43V_0\frac{3u_s}{v_0}\int_0^1\theta(1-\theta^3)\,d\theta
=4V_0\frac{u_s}{v_0}\left(\frac12-\frac15\right)=1.2\,V_0\frac{u_s}{v_0}.$$

The rarefaction takes a little more. With $w=u_s/c_s<1$, an ion reaches the edge after a potential drop $T_e(1-w)$ but with kinetic energy $(T_e/2)(1-w)^2$. The difference is $(T_e/2)(1-w^2)$.

The edge speed fitted to the particle run, over a window half a transit earlier than the arrivals, is 745 m/s. The estimate is
$$1.2\times1000\times\frac{745}{62750}+1.5\left[1-\left(\frac{745}{2430}\right)^2\right]=14.2+1.4=15.6\ \text{V}.$$
The particle ions lack 15.0 eV on average. The fitted speed depends on the potential that marks the edge: markers at $-10T_e$ and $-2T_e$ give about 710 and 800 m/s and estimates of 15.0 and 16.6 V, so the agreement holds to about 10%. As the edge comes to rest, this estimate tends to $T_e/2$.

## Reading the spectrum

The mean impact energy over the pulse is 810 eV. Ions arriving during the rise carry 17.1% of the dose at a mean of 301 eV. The flat top supplies 79.5% at 930 eV, and the fall and tail 3.4% at 554 eV. The spectrum has 62.5% of the dose at 900 eV or above and 15.2% below 500 eV. The largest energy is 987.5 eV, so no counted ion receives the full 1000 eV.

If the molecule breaks up at the surface with its atoms moving at a common speed, boron takes 11/49 of its energy, a mean of 182 eV. Doubling both cell size and time step changes the dose by 0.2% and leaves the mean energy unchanged to 0.1 eV.

The result also covers other densities. With lengths in $s_0$, potentials in $V_0$ and times in $1/\omega$,
$$\Phi''=-2\left(\frac{n_i}{n_0}-e^{\Phi V_0/T_e}\right),\qquad \ddot X=-\frac12\frac{\partial\Phi}{\partial X}.$$
At fixed $V_0$, $T_e$ and $M$, quadrupling $n_0$ and halving every pulse time leaves the energy distribution unchanged. The sheath is half as thick, and the dose, proportional to $n_0s_0$, doubles.

## Beside a real doping process

The density, temperature and voltage are rough values for plasma doping; the 2 µs flat top is short compared with pulses of tens of microseconds. Of the omissions sized here, gas collisions could change the high-energy share most. At 5 mTorr and 300 K, a rough cross section of $5\times10^{-15}$ cm$^2$ gives a mean free path of 12.4 mm, so 35% of ions would collide in the late sheath. If that fraction applied throughout and every collision removed an ion from the group above 900 eV, its share would fall from 62% to about 41%. Collisions near the edge remove less energy, so the actual change could be smaller. The uniform starting density is another limit. The sheath present before the pulse is thin, about 0.14 of the matrix thickness, but the plasma ahead of it is also depleted. If the wafer is held at the floating potential for 2 µs before the pulse in this model, the dose falls by about a quarter and the share at 900 eV or above rises to 71–72%, while the flux late in the flat top falls by only about 5%. The dose and spectrum given above therefore belong to a uniform start. Ionization would replace roughly 6% of the plasma in a 10 cm gap during the pulse. A secondary yield of 0.2 would raise the measured current by 20% without raising the dose. A real BF$_3$ plasma also contains other ions, whose different masses change the transit times and the boron energies. It can also hold negative ions; the sound speed, the rarefaction supply and the floating potential used here assume that electrons are the only negative charge.

An implant of $10^{15}$ ions/cm$^2$ would take about 32,000 such pulses. Each adds about 0.017 MV/cm across a thin insulating oxide, including the secondary charge. Against a rough breakdown field of 10 MV/cm one pulse is harmless, but without neutralization between pulses about 600 would reach it. The numerical output below lists the remaining values.

## Values computed for the example and the checks

```
Bulk plasma density: 5e+10 cm^-3
Electron temperature: 3 eV
Pulse voltage: 1000 V
Ion mass: 49 u
Floating wafer voltage (magnitude): 14.34 V
Rise, flat top, fall, tail: 0.1, 2.0, 0.1, 0.3 us
Domain, cell, time step: 12.0 mm, 0.0333 mm, 0.50 ns
Debye length: 0.05758 mm
Inverse ion plasma frequency: 23.69 ns
Ion sound speed: 2430 m/s
Ion speed at full voltage: 6.275e+04 m/s
Bare matrix thickness: 1.48679 mm
Matrix thickness, first integral: 1.48456 mm
Matrix thickness, Newton solution: 1.48456 mm
Newton iterations from zero: 13 iterations
Static potential: largest energy error: 0.293 eV
Static parabola: largest energy error: 0.282 eV
Static hit time: largest error: 0.025 ns
Early step test at 94.8 ns, dose PIC / sheets: 8.2e+09 / 8.17e+09 cm^-2
Early mean energy PIC / sheets: 587.3 / 586.8 eV
Pulse path-work identity, rms error: 0.0528 eV
Dose per pulse: 3.092e+10 ions/cm^2
Dose per pulse, coarse run: 3.099e+10 ions/cm^2
Mean impact energy: 809.6 eV
Mean impact energy, coarse run: 809.6 eV
Largest impact energy: 987.5 eV
Boron share of mean energy (11/49): 181.7 eV
Dose share 0-100 eV: 3.75 %
Dose share 100-200 eV: 3.26 %
Dose share 200-300 eV: 2.91 %
Dose share 300-400 eV: 2.71 %
Dose share 400-500 eV: 2.59 %
Dose share 500-600 eV: 2.47 %
Dose share 600-700 eV: 2.60 %
Dose share 700-800 eV: 3.92 %
Dose share 800-900 eV: 13.31 %
Dose share 900 eV and above: 62.48 %
Arrivals in rise: 17.11 % of dose, mean 300.9 eV
Arrivals in flat top: 79.50 % of dose, mean 930.0 eV
Arrivals in fall and tail: 3.38 % of dose, mean 553.7 eV
Sheath edge at end of flat top: 5.294 mm
Late flux PIC / model / n0*cs: 6.475e+15 / 6.49e+15 / 1.215e+16 cm^-2 s^-1
Late sheath-edge speed: 745.4 m/s
Late energy deficit PIC / estimate: 15.00 / 15.61 eV
Peak wafer field: 0.00812 MV/cm
Rough gas inputs: 5 mTorr, 300 K, cross section 5.0e-15 cm^2
Ion mean free path: 12.4 mm; collided in late sheath: 35 %
Pre-pulse sheath / matrix thickness: 0.135 (ratio)
Plasma refill in pulse, 10 cm gap: 6.4 %
Secondary yield 0.2 (rough): current +20 %, space charge 0.067 % of ions
Electron response / rise time: 7.93e-04 (ratio)
Oxide field per pulse (relative permittivity 3.9): 0.0172 MV/cm
Pulses for 1e15 ions/cm^2: 3.234e+04 pulses
```
